# Force-constant sum rules and the quadratic flexural branch of a monolayer

**Q.** You fit harmonic force constants to forces and then impose sum rules on them. A good fit should obey such rules by itself. What are they, and what do they rest on?

**A.** Let the potential be a sum of site energies, each depending on the positions of finitely many neighbours relative to the site and unchanged when these are rotated together. A body-order expansion in scalar products of neighbour vectors has this form. The force constants are the second derivatives

$$\Phi_{i\alpha,j\beta}=\frac{\partial^2V}{\partial r_{i\alpha}\,\partial r_{j\beta}}=\Phi_{j\beta,i\alpha},\qquad F_{i\alpha}=-\sum_{j\beta}\Phi_{i\alpha,j\beta}u_{j\beta},$$

with $u$ the displacements from a configuration with zero forces. The sum includes $j=i$. I write $d=r_j-r_i$.

Shift all atoms by the same $u$. No force appears, and $u$ is arbitrary, so

$$\sum_j\Phi_{i\alpha,j\beta}=0 .\tag{1}$$

Next rotate the crystal slightly about atom $i$: $u_{j\beta}=\sum_\gamma\omega_{\beta\gamma}d_\gamma$ with $\omega_{\beta\gamma}=-\omega_{\gamma\beta}$. The force on $i$ turns with the crystal, and since it was zero it stays zero:

$$\sum_{j\beta\gamma}\Phi_{i\alpha,j\beta}\,\omega_{\beta\gamma}d_\gamma=0 .$$

An arbitrary antisymmetric $\omega$ selects the antisymmetric part of what multiplies it. Hence

$$\sum_j\Phi_{i\alpha,j\beta}d_\gamma=\sum_j\Phi_{i\alpha,j\gamma}d_\beta .\tag{2}$$

This is the Born-Huang rotational rule, one set for each atom of the cell.

**Q.** In an infinite crystal the displacements of a rotation grow without limit. Is the harmonic expansion allowed?

**A.** The force on $i$ involves finitely many atoms. For them the displacements are as small as we like when $\omega$ is small, and (2) is the term linear in $\omega$. With long-range forces the sums need separate care; I assume short range throughout.

**Q.** Then rotational invariance is in place, and bending a sheet at long wavelength is locally a rotation. So (1) and (2) give $\omega\propto q^2$?

**A.** They do not suffice. Stretch a sheet in its plane and let the atoms in the cell relax. All forces vanish, so (1) and (2) hold, yet the sheet is a drumhead with $\omega\propto q$. Neither rule knows about stress.

A flat sheet with one atom per cell shows this in formulas. For $q$ along $x$, (1) removes the constant term, exchange symmetry removes the linear one, and

$$M\omega^2=-\tfrac12q^2\sum_j\Phi_{iz,jz}d_x^2+O(q^4).$$

For $\alpha=\beta=z$, $\gamma=x$, rule (2) concerns $\sum_j\Phi_{iz,jz}d_x$, which is already zero. The second moment is left free.

**Q.** Which rule fixes the second moment?

**A.** The Huang rule, which needs zero stress. For one site with energy $E$ and neighbour vectors $d_a$, rotational invariance reads

$$\sum_a\left(d_{a\gamma}\,\partial_{a\beta}E-d_{a\beta}\,\partial_{a\gamma}E\right)=0 .$$

Differentiate with respect to $d_{b\alpha}$. The derivative acts on $E$ and on the explicit vectors:

$$\sum_a\left(E_{b\alpha,a\beta}d_{a\gamma}-E_{b\alpha,a\gamma}d_{a\beta}\right)+\delta_{\alpha\gamma}\partial_{b\beta}E-\delta_{\alpha\beta}\partial_{b\gamma}E=0 .$$

Multiply by $d_{b\delta}$, sum over $b$ and over the sites of a cell, and define

$$L(\alpha\delta,\beta\gamma)=\sum_{\rm sites}\sum_{ab}E_{b\alpha,a\beta}d_{b\delta}d_{a\gamma},\qquad W_{\delta\beta}=\sum_{\rm sites}\sum_b d_{b\delta}\,\partial_{b\beta}E .$$

The result is

$$L(\alpha\delta,\beta\gamma)-L(\alpha\delta,\gamma\beta)=\delta_{\alpha\beta}W_{\delta\gamma}-\delta_{\alpha\gamma}W_{\delta\beta}.\tag{3}$$

Interchanging $a$ and $b$ also gives $L(\alpha\delta,\beta\gamma)=L(\beta\gamma,\alpha\delta)$.

**Q.** What is $W$ physically, especially when an index is $z$, where the sheet has no period?

**A.** It is the first derivative of the cell energy under $u_\beta=\varepsilon r_\delta$. In the plane this is a strain, so $W_{\delta\beta}=A\sigma_{\delta\beta}$, with $A$ the cell area and $\sigma$ the membrane tension, a force per length. For $\delta=z$ the displacement is $\varepsilon z_\kappa$, the same in every cell. It merely moves the sublattices $\kappa$, and zero forces give $W_{z\beta}=0$. The first-order rotation identity makes $W$ symmetric, so $W_{\beta z}=0$ too.

**Q.** How do you get from $L$ back to the force constants?

**A.** Define

$$[\alpha\beta,\gamma\delta]=\sum_{i\in{\rm cell}}\sum_j\Phi_{i\alpha,j\beta}d_\gamma d_\delta .$$

By periodicity this can be collected site by site. Let $H$ be the Hessian of one site energy in all its atoms, with positions measured from the central atom. In

$$\sum_{ij}H_{i\alpha,j\beta}(r_j-r_i)_\gamma(r_j-r_i)_\delta$$

the terms $r_{j\gamma}r_{j\delta}$ and $r_{i\gamma}r_{i\delta}$ vanish, because $H$ sums to zero over either atom index. The central atom has $r=0$ and drops out of the cross terms, leaving

$$[\alpha\beta,\gamma\delta]=-L(\alpha\delta,\beta\gamma)-L(\alpha\gamma,\beta\delta).\tag{4}$$

If $W=0$, then (3) allows the two indices in the second pair of $L$ to be swapped. By the interchange symmetry the same holds in the first pair. Therefore $L(\gamma\beta,\delta\alpha)=L(\alpha\delta,\beta\gamma)$ and $L(\gamma\alpha,\delta\beta)=L(\alpha\gamma,\beta\delta)$, so that

$$[\alpha\beta,\gamma\delta]=[\gamma\delta,\alpha\beta].\tag{5}$$

Under tension, (4) gives $[zz,xx]=-2L(zx,zx)$ and $[xx,zz]=-2L(xz,xz)$. From (3), $L(zx,zx)=L(zx,xz)+W_{xx}$ and $L(xz,xz)=L(xz,zx)+W_{zz}$. Here $W_{zz}=0$ and $L(xz,zx)=L(zx,xz)$, so

$$[zz,xx]-[xx,zz]=-2A\sigma_{xx}.\tag{6}$$

For the flat one-atom sheet all $d_z=0$, so $[xx,zz]=0$. Zero tension then makes $[zz,xx]=0$, and the $q^2$ term is gone.

**Q.** In a buckled sheet, vertical and in-plane motion mix. Does the argument survive?

**A.** Yes, and there rule (2) does real work. Take $q$ along $x$ and

$$\Phi(q)=\Phi_0+iq\Phi_1-\tfrac12q^2\Phi_2+\dots,\qquad \Phi_n=\sum\Phi\,d_x^n ,$$

where each $\Phi_n$ is a matrix in sublattice and direction. Start from $w_0$, a unit $z$ shift of all atoms, and let the internal coordinates follow: $w=w_0+iqw_1+q^2w_2+\dots$. At order $q$ we need $\Phi_0w_1=-\Phi_1w_0$. By (2), and then (1),

$$(\Phi_1w_0)_{i\alpha}=\sum_j\Phi_{i\alpha,jz}d_x=\sum_j\Phi_{i\alpha,jx}(z_j-z_i)=\sum_j\Phi_{i\alpha,jx}z_j .$$

The solution is $w_1=-z_\kappa\hat x$, with heights chosen so that $\sum_\kappa z_\kappa=0$. This is the local rotation of a plate, $u_x=-z\,\partial_xw$.

**Q.** And the order $q^2$, where the tension would sit?

**A.** Project on the uniform shift along $\alpha=x,y,z$. The term with $w_2$ drops out, since (1) makes $\Phi_0$ annihilate uniform shifts. The coefficient of $q^2$ is

$$T_\alpha=\sum_{ij}\Phi_{i\alpha,jx}d_xz_j-\tfrac12[\alpha z,xx],$$

with $i$ in the cell. The first term is $-\Phi_1w_1$, where the minus sign comes from $i^2$ and is cancelled by that in $w_1$. By (5),

$$[\alpha z,xx]=[xx,\alpha z]=\sum_{ij}\Phi_{ix,jx}d_\alpha(z_j-z_i)=2\sum_{ij}\Phi_{ix,jx}d_\alpha z_j .$$

The last step exchanges $i$ and $j$ in the $z_i$ term, which reverses $d$. Thus

$$T_\alpha=\sum_{ij}z_j\left[\Phi_{i\alpha,jx}d_x-\Phi_{ix,jx}d_\alpha\right].$$

Read from atom $j$, with $d'=r_i-r_j=-d$, this is

$$T_\alpha=-\sum_jz_j\sum_i\left[\Phi_{jx,i\alpha}d'_x-\Phi_{jx,ix}d'_\alpha\right]=0$$

by (2). All three components vanish.

**Q.** You have shown that one column of a matrix is small. Why is the eigenvalue of order $q^4$?

**A.** Assume that the optical modes have nonzero frequency at $q=0$ and eliminate them. This leaves a Hermitian $3\times3$ acoustic matrix $\mathcal A(q)$, whose column for $z$ has no terms below $q^3$. Since $\Phi(-q)=\Phi(q)^*$, the diagonal element $\mathcal A_{zz}$ is real and even, hence $O(q^4)$.

The in-plane block has no linear term either. That term would be $B_{\alpha\beta x}=\sum_{ij}\Phi_{i\alpha,j\beta}d_x$. Exchange of atoms makes $B_{\alpha\beta\gamma}$ antisymmetric in $\alpha\beta$, and (2) makes it symmetric in $\beta\gamma$. Alternating these two operations returns $B_{\alpha\beta\gamma}$ to itself with the opposite sign, so $B=0$.

If the in-plane stiffness is nonzero, its block is of order $q^2$, and eliminating it changes the $z$ element by order $(q^3)^2/q^2=q^4$. At these low frequencies the inertia is the cell mass $M$, up to corrections that vanish with $q$. With $\rho=M/A$,

$$\rho\,\omega^2=Dq^4+\dots$$

The rules do not determine the sign of $D$: a positive bending rigidity must come from the forces themselves. Under tension, (6) adds $A\sigma_{xx}$ to $T_z$. The in-plane $T_\alpha$ stay zero, because the corresponding defects in (3) contain only $W$ with a $z$ index. Then

$$\rho\,\omega^2=\sigma_{xx}q^2+O(q^4).$$

**Q.** I would like to see the cancellation in an elementary case.

**A.** Take the flat one-atom sheet with columns of atoms spaced by $a$ along $x$. Let $\phi_1$ and $\phi_2$ be $\Phi_{iz,jz}$ summed over the column at distance $a$ and $2a$. With the self term from (1) and $c=\cos qa$,

$$M\omega^2=-2\phi_1(1-c)-2\phi_2(1-\cos2qa)=-2(1-c)\left[\phi_1+2\phi_2(1+c)\right],$$

because $1-\cos2qa=2(1-c)(1+c)$. The Huang rule reads $2a^2(\phi_1+4\phi_2)=0$. Inserting $\phi_1=-4\phi_2$ gives

$$M\omega^2=4\phi_2(1-c)^2\simeq\phi_2(qa)^4 .$$

The case also carries a warning. If the fit is cut off after the first column, $\phi_2=0$ and the rule forces $\phi_1=0$: the whole branch collapses to zero. The cutoff must leave room for bending stiffness.

**Q.** How do you impose all this in a regression without spoiling the fit?

**A.** Collect the independent pair matrices in a vector $\varphi$. The forces are linear in it, $F=X\varphi+$ error, and every rule is linear and homogeneous, $C\varphi=0$. A singular value decomposition $C=U\Sigma V^T$ supplies the allowed directions: the columns of $V$ with zero singular value form a matrix $N$ with $CN=0$. Put $\varphi=N\theta$ and minimize $|XN\theta-F|^2$ over the free $\theta$:

$$N^TX^T(XN\theta-F)=0 .$$

The gradient $X^T(X\varphi-F)$ is thus orthogonal to the null space of $C$, so it lies in the row space and equals $-C^T\mu$ for some $\mu$. That is the Lagrange condition for least squares under $C\varphi=0$. The two problems have the same solution, unique if $XN$ has full column rank. This differs from fitting freely and then taking the nearest allowed $\varphi$, which in general ignores how the data weight the parameters.

**Q.** Show me a sheet for which the answer is known.

**A.** Take a buckled honeycomb with lattice constant 4 Å, height difference $h=0.8$ Å and two atoms of 100 u per cell. Each site has three bond vectors $b_s$ and the energy

$$E=\frac{K}{16\ell^2}\sum_s(b_s^2-\ell^2)^2+\frac{K_\theta}{2\ell^2}\sum_{s<t}(b_s\cdot b_t-p)^2 ,$$

with $K=8$ and $K_\theta=1$ eV/Å². Here $\ell^2$ and $p$ are the values of $b_s^2$ and $b_s\cdot b_t$ in the chosen geometry, so every squared term vanishes there and the sheet is free of force and stress. The two- and three-body terms couple atoms out to second neighbours.

The reference force constants, obtained by differentiating this potential, pass the tests of all the rules. Their flexural branch has $D=1.112$ eV as estimated from $q=0.01$ and $0.02$ Å⁻¹, an estimate that is low by about 0.001 eV (see below). The upper sublattice moves relative to the lower one by $-0.80$ Å times $iqw$, where $w$ is the vertical amplitude, as $w_1=-z_\kappa\hat x$ requires.

**Q.** And your claim that zero force is not enough?

**A.** Stretch the lattice constant to 4.04 Å and relax the height. The derivative of the relaxed energy with respect to area is a tension of 0.0466 eV/Å². The phonon coefficient $\rho\omega^2/q^2$ at small $q$ and the Huang defect (6) give the same value, while (1) and (2) still hold. At 3.96 Å all three are $-0.0462$ eV/Å², and long waves are unstable: the compressed sheet buckles.

Since this lattice is highly symmetric, sufficiency was also tested on random force constants without point symmetry, close to the reference. With all rules, the apparent tension $\tau$, meaning the $q^2$ coefficient of $\rho\omega^2$, stays below $10^{-7}$ eV/Å². Without the Huang rule it reaches 0.042. Without the rotational rule the same estimate reaches 4.1, but that is not a proper tension, because $B$ need not vanish and $\omega^2$ may then contain a term linear in $q$.

**Q.** What does the regression do with imperfect data?

**A.** Six supercells of 32 atoms were displaced at random by 0.02 Å (standard deviation per component), and noise of 0.002 eV/Å was added to the forces of the full potential. The noise was redrawn 200 times; the displacements were kept. All fits respect exchange and point-group symmetry, which leaves 12 parameters.

- Symmetry alone: the flexural eigenvalue $m\omega^2$ at $q=0$, with $m$ the atomic mass, has an rms value of 0.10 eV/Å² instead of zero.
- Adding translation: 10 parameters, rms $\tau=0.0093$ eV/Å².
- Adding translation and rotation: 9 parameters, rms $\tau=0.023$ eV/Å².
- Adding translation and Huang: 8 parameters, rms $\tau=0.015$ eV/Å², negative in every trial.
- Adding all three: 7 parameters, rms $\tau=8\times10^{-8}$ eV/Å².

The last value is what the estimate leaves for a branch without tension. It combines $y=\rho\omega^2/q^2$ at $q$ and $2q$, and a term $Cq^4$ in $y$ shifts it by $-4Cq^4$. The exponent of $\omega$ between $q$ and $2q$ is $2+3Cq^2/(2D\ln2)$; the computed 1.9996 at $q=0.01$ Å⁻¹ gives $C\approx-2$ eV Å². Then $-4Cq^4\approx8\times10^{-8}$ eV/Å², and the reference shows the same remainder. The same term shifts the estimated $D$ by $5Cq^2\approx-0.001$ eV.

**Q.** The rotational rule made the tension worse! How can a true constraint do that?

**A.** In this lattice the tension is, to first order in the violation of the rules, a difference of two terms. Let $k$ be the in-plane spring constant between the sublattices at $q=0$, so that the $x$ block of $\Phi_0$ is $k$ on the diagonal and $-k$ off it. Let $g=\sum_j\Phi_{ix,jz}d_x$ for the lower atom; inversion gives $-g$ for the upper one. The order-$q$ equation for the lower atom is $-ks+g=0$, so the relative shift in $w_1$ is $s=g/k$. Because $\Phi_1$ is antisymmetric, the internal motion contributes $(\Phi_1w_0)\cdot w_1=-gs$, and

$$A\tau\simeq T_z=-\tfrac12[zz,xx]-\frac{g^2}{k}.$$

The point symmetry also allows a coupling $T_yq^2$ of the $z$ shift to the transverse in-plane shift, which the two rules together remove. Eliminating that mode, whose element of $\mathcal A$ is $Sq^2$, lowers $A\tau$ by about $T_y^2/S$. This is of second order in the violation and is left out here.

The rotational rule sets $g=-kh$. The Huang rule sets $-\tfrac12[zz,xx]=-\tfrac12[xx,zz]=kh^2$. With both, $\tau=0$. With one, a single term is tied to $k$ and the other keeps its error, so nothing obliges the difference to shrink. Here it grew.

The signs need caution. All trials share the same displacements, and hence the same anharmonic forces. A sign common to all of them describes this data set and is no general law.

**Q.** Would the fit residual have warned me?

**A.** Hardly. It rises from 0.01041 eV/Å with 12 parameters to 0.01043 with 7, or 0.24 %. It must not fall, since each added rule shrinks the space searched. Both values are about five times the added noise: the harmonic range is complete, so the remainder is the anharmonic part of the forces.

That part also shifts the result. The full fit gives $D=1.102$ eV with a spread of 0.002 eV over the noise, against 1.112 eV for the reference. The 1 % deficit exceeds the spread and does not average out over noise, because the displacements are the same in every trial. Like the signs above, it describes this data set and is no general underestimate. The rules secure the form of the branch; the accuracy of its coefficient still depends on the data.

**Q.** How far in $q$ does the spurious tension matter?

**A.** First check the scale. With $\rho=200/13.856=14.43$ u/Å² and $1\ \mathrm{eV/u}=9.649\times10^{7}$ m²/s²,

$$\sqrt{D/\rho}=\sqrt{\frac{1.112}{14.43}\times9.649\times10^7}\ \text{Å m/s}\approx2727\ \text{Å m/s}.$$

At $q=0.1$ Å⁻¹, multiplying by $q^2$ gives 27.3 m/s per Å, or $2.73\times10^{11}$ s⁻¹. Division by $2\pi$ yields 0.0434 THz. The reference branch has 0.0430 THz, slightly lower because of the next term in $q$.

Now take one noise realization with translation and rotation but no Huang rule. At $q=0.02$ Å⁻¹ it gives 0.0152 THz where the reference has 0.0017. If $D$ is nearly unchanged, the squared ratio is $1+\tau/(Dq^2)$, so

$$\tau\approx\left[\left(\frac{0.01523}{0.00174}\right)^2-1\right]\times1.112\times0.02^2\approx0.034\ \text{eV/Å}^2 ,$$

which is above the rms value. Tension and bending balance at $q=\sqrt{\tau/D}\approx0.17$ Å⁻¹. In line with this, the frequency is too high by a factor of 2.0 at 0.1 Å⁻¹, but by only 9 % at 0.4 Å⁻¹. A comparison made at short wavelengths would miss most of the fault.

With all rules the same data give 0.0428 THz at 0.1 Å⁻¹, and the exponent of $\omega$ between 0.01 and 0.02 Å⁻¹ is 2.00, against 1.01 without the Huang rule. The numerical output lists the branches.

**Q.** When should I refuse to impose these rules?

**A.** When their premises fail. A substrate fixed in space breaks (1) for the sheet alone, and the flexural mode may then have a real gap. If the substrate acts on each atom separately, its force constants have $d=0$ and do not enter (2). Rule (2) still fails if the substrate exerts forces on the atoms at rest, because the forces within the sheet are then not zero. A sheet held under tension obeys (1) and (2) but not (5). Imposing (5) there would erase a physical linear branch; the right constraint is (3) and (4) with the known $W$, which is linear but no longer homogeneous. If forces remain on the atoms, (2) acquires a term proportional to them, so the structure should be relaxed before the fit.

## Computed values

```
lattice constant 4.0 A, height 0.8 A, mass 100.0 u
bond, angle stiffness 8.0, 1.0 eV/A^2
cell area 13.8564 A^2
reference tension 8.1e-08 eV/A^2
reference bending rigidity 1.1124 eV
sublattice shear/(i q w) -0.7999 A
strained: a (A), height (A), dE/dA, phonon, Huang (eV/A^2)
  3.96 0.8164 -0.04616 -0.04616 -0.04616
  4.04 0.7831 0.04663 0.04663 0.04663
random force constants, largest |tau| (eV/A^2)
  all rules: 8.1e-08
  no Huang: 4.2e-02
  no rotation: 4.1e+00
displacement 0.02 A, force noise 0.002 eV/A (std)
rms force 0.3092 eV/A
576 force components, 180 raw parameters, 200 trials
S symmetry, T translation, R rotation, H Huang
S: 12 parameters, residual 0.010406 eV/A
  rms gap eigenvalue 1.0e-01 eV/A^2
S+T: 10 parameters, residual 0.010413 eV/A
  rms gap eigenvalue 1.1e-14 eV/A^2
  rms tau 9.32e-03 eV/A^2, negative in 14.0 %
S+T+R: 9 parameters, residual 0.010420 eV/A
  rms gap eigenvalue 1.4e-14 eV/A^2
  rms tau 2.30e-02 eV/A^2, negative in 0.0 %
S+T+H: 8 parameters, residual 0.010423 eV/A
  rms gap eigenvalue 2.7e-14 eV/A^2
  rms tau 1.51e-02 eV/A^2, negative in 100.0 %
S+T+R+H: 7 parameters, residual 0.010431 eV/A
  rms gap eigenvalue 1.1e-14 eV/A^2
  rms tau 8.13e-08 eV/A^2, D 1.1017 +- 0.0018 eV
  null space vs multipliers 5.0e-14 eV/A^2
q (1/A): flexural THz of reference, S+T, S+T+R, S+T+R+H
  0.01: 0.00043 0.00627 0.00758 0.00043
  0.02: 0.00174 0.01263 0.01523 0.00173
  0.05: 0.01083 0.03304 0.03926 0.01077
  0.10: 0.04303 0.07550 0.08639 0.04277
  0.20: 0.16757 0.20668 0.22187 0.16653
  0.40: 0.60628 0.64397 0.65862 0.60200
exponent of |omega| between q = 0.01 and 0.02 1/A
  reference: 1.9996
  S+T: 1.0100
  S+T+R: 1.0066
  S+T+R+H: 1.9996
```
